# Exchange stress, its trace and the exchange force in a plane-wave basis

## 1. Premises and conventions

I want the derivatives of the Fock exchange energy of a crystal with respect to a homogeneous strain and to the position of one atom. I use Hartree atomic units. The crystal is spin-unpolarised, with $N_b$ doubly occupied bands at each point of a uniform mesh of $N_k$ wave vectors, and the occupations stay fixed. The cell has volume $\Omega$, and the mesh defines a Born–von Kármán supercell of volume $V=N_k\Omega$. Normalised in one cell, the orbitals are

$$\psi_{n\mathbf k}(\mathbf r)=\Omega^{-1/2}\sum_{\mathbf G}c_{n\mathbf k}(\mathbf G)\,e^{i(\mathbf k+\mathbf G)\cdot\mathbf r}.\tag{1}$$

A symmetric strain $\epsilon$ maps lattice vectors and atomic positions as $\mathbf r\to(1+\epsilon)\mathbf r$. I keep the integer indices of the $\mathbf G$ and the reduced coordinates of the $\mathbf k$, so every derivative is taken at a fixed list of plane waves, whose kinetic energies change with the cell. With $E$ the energy per cell and $\mathbf R_I$ the position of atom $I$, my signs for stress, pressure and force are

$$\sigma_{ab}=\frac1\Omega\frac{dE}{d\epsilon_{ab}},\qquad P=-\frac13\operatorname{tr}\sigma,\qquad \mathbf F_I=-\frac{dE}{d\mathbf R_I}.$$

Exchange acts among the valence orbitals. In Sections 3 to 5 the ions are norm-conserving pseudopotentials; in Section 6 I pass to the projector augmented-wave (PAW) method.

## 2. Why the coefficients may be held fixed

Let $\lambda$ be a strain component or an atomic coordinate, and let $\partial_\lambda$ denote the derivative at fixed coefficients. I assume that the total energy is stationary under the constraints $S^{\mathbf k}_{nm}=\delta_{nm}$, where $S^{\mathbf k}$ is the overlap matrix of the occupied orbitals, and that the solution is differentiable in $\lambda$. Then $E-\sum\Lambda^{\mathbf k}_{mn}S^{\mathbf k}_{nm}$ is stationary in the coefficients. Contracting this condition with $c^*_{m\mathbf k}$ and using orthonormality gives the multipliers,

$$\Lambda^{\mathbf k}_{mn}=\sum_{\mathbf G}c^*_{m\mathbf k}(\mathbf G)\,\frac{\partial E}{\partial c^*_{n\mathbf k}(\mathbf G)}.\tag{2}$$

When $\lambda$ changes, the coefficients follow. By stationarity, the energy change they cause is $\sum\Lambda_{mn}$ times the change they cause in $S_{nm}$. Since $S$ remains the unit matrix, the latter change is $-\partial_\lambda S_{nm}\,d\lambda$. Hence $dE/d\lambda=\partial_\lambda E-\sum\Lambda_{mn}\partial_\lambda S_{nm}$.

Both terms are linear in $E$, so I can define the exchange share of the derivative,

$$\mathcal D_\lambda E_x=\partial_\lambda E_x-\sum_{\mathbf k,mn}\Lambda^{x,\mathbf k}_{mn}\,\partial_\lambda S^{\mathbf k}_{nm},\tag{3}$$

where $\Lambda^x$ is (2) with $E_x$ in place of $E$. The exchange stress and force are $\Omega\sigma^x_{ab}=\mathcal D_{\epsilon_{ab}}E_x$ and $F^x_{Ia}=-\mathcal D_{R_{Ia}}E_x$. For norm-conserving potentials $S_{nm}=\sum_{\mathbf G}c_n^*c_m$ contains neither strain nor positions, and the second term of (3) vanishes.

## 3. The exchange energy in terms of pair densities

Write $(f|f')=\iint f^*(\mathbf r)f'(\mathbf r')/|\mathbf r-\mathbf r'|\,d^3r\,d^3r'$. For a closed-shell determinant the exchange energy is $-\sum(n|n)$, summed over ordered pairs of occupied spatial orbitals, with $n$ the product of one orbital and the conjugate of the other. The two spin directions have cancelled the factor $1/2$ of the pair sum.

Orbitals normalised in the supercell are $\psi/\sqrt{N_k}$. With $\mathbf q=\mathbf k-\mathbf k'$ and $\mathbf Q=\mathbf q+\mathbf G$, their product is

$$n(\mathbf r)=\frac{\psi^*_{m\mathbf k'}\psi_{n\mathbf k}}{N_k}=\frac1V\sum_{\mathbf G}\rho(\mathbf Q)\,e^{i\mathbf Q\cdot\mathbf r},$$

and inserting (1) gives the amplitudes

$$\rho(\mathbf Q)=\int_\Omega\psi^*_{m\mathbf k'}\psi_{n\mathbf k}\,e^{-i\mathbf Q\cdot\mathbf r}d^3r=\sum_{\mathbf G'}c^*_{m\mathbf k'}(\mathbf G')\,c_{n\mathbf k}(\mathbf G'+\mathbf G).\tag{4}$$

I suppress the orbital labels on $\rho$. The volume from the integral has cancelled the two factors $\Omega^{-1/2}$. **At fixed coefficients, $\rho$ depends neither on the cell nor on the atomic positions.**

The vectors $\mathbf Q$ belong to the reciprocal lattice of the supercell. The transform $4\pi/Q^2$ diverges at the origin, so I need a convention there. I replace $1/r$ by the periodic kernel $\Phi(\mathbf r)+v_M$, where

$$\Phi(\mathbf r)=\frac{4\pi}{V}\sum_{\mathbf Q\ne0}\frac{e^{i\mathbf Q\cdot\mathbf r}}{Q^2},\qquad v_M=\lim_{r\to0}\left[\frac1r-\Phi(\mathbf r)\right].$$

The Madelung constant $v_M$ makes the difference between this kernel and $1/r$ vanish at $r=0$. The part $\Phi$ contributes $(4\pi/V)\sum_{\mathbf Q\neq0}|\rho|^2/Q^2$ to each $(n|n)$. The constant contributes $v_M|\int n|^2$, which by orthonormality is $v_M$ for each of the $N_kN_b$ diagonal pairs and zero for the others. Dividing by the $N_k$ cells, I get

$$E_x=E'+E_0,\qquad E'=-\frac{4\pi}{N_k^2\Omega}{\sum}'\,\frac{|\rho(\mathbf Q)|^2}{Q^2},\qquad E_0=-N_bv_M.\tag{5}$$

The primed sum runs over $n\mathbf k$, $m\mathbf k'$ and $\mathbf G$ with $\mathbf Q\ne0$. From here on I treat $E_0$ as a function of the lattice alone.

To evaluate $v_M$ I use Ewald's split $1/r=\operatorname{erfc}(\eta r)/r+\operatorname{erf}(\eta r)/r$. The first part is summed over supercell lattice vectors $\mathbf L$ and the second in reciprocal space:

$$v_M=\frac{2\eta}{\sqrt\pi}+\frac{\pi}{\eta^2V}-\sum_{\mathbf L\ne0}\frac{\operatorname{erfc}\eta L}{L}-\frac{4\pi}{V}\sum_{\mathbf Q\ne0}\frac{e^{-Q^2/4\eta^2}}{Q^2}.\tag{6}$$

The first term is the limit of $\operatorname{erf}(\eta r)/r$ at the origin. The second comes from removing the mean of the real-space sum, because $\Phi$ has zero mean. The total is independent of $\eta>0$.

## 4. The stress

The strained volume is $\Omega\det(1+\epsilon)$. The products $\mathbf Q\cdot\mathbf L$ are fixed multiples of $2\pi$, so $\mathbf Q\to(1+\epsilon)^{-1}\mathbf Q$. At zero strain it follows that

$$\frac{\partial\Omega}{\partial\epsilon_{ab}}=\Omega\,\delta_{ab},\qquad\frac{\partial Q^2}{\partial\epsilon_{ab}}=-2Q_aQ_b,\qquad\frac{\partial L}{\partial\epsilon_{ab}}=\frac{L_aL_b}{L}.$$

By (4), the strain dependence of a term of $E'$ lies entirely in the factor $1/(\Omega Q^2)$, and

$$\frac{\partial}{\partial\epsilon_{ab}}\frac1{\Omega Q^2}=\frac1\Omega\left(-\frac{\delta_{ab}}{Q^2}+\frac{2Q_aQ_b}{Q^4}\right).$$

Summing over the terms and adding the derivative of $E_0$ gives the exchange stress:

$$\boxed{\;\Omega\sigma^x_{ab}=-\delta_{ab}E'-\frac{4\pi}{N_k^2\Omega}{\sum}'\,|\rho(\mathbf Q)|^2\,\frac{2Q_aQ_b}{Q^4}-N_b\frac{\partial v_M}{\partial\epsilon_{ab}}\;}\tag{7}$$

The first term comes from the volume, the second from the change of the wave vectors, and the third from the convention at $\mathbf Q=0$. If the $\mathbf Q=0$ term is dropped from the energy instead, the third term is absent and $E'=E_x$.

For the third term I differentiate (6) at fixed $\eta$ with the same three rules:

$$\begin{aligned}\frac{\partial v_M}{\partial\epsilon_{ab}}={}&-\frac{\pi\delta_{ab}}{\eta^2V}+\sum_{\mathbf L\ne0}\left[\frac{\operatorname{erfc}\eta L}{L}+\frac{2\eta}{\sqrt\pi}e^{-\eta^2L^2}\right]\frac{L_aL_b}{L^2}\\&+\frac{4\pi}{V}\sum_{\mathbf Q\ne0}\frac{e^{-Q^2/4\eta^2}}{Q^2}\left[\delta_{ab}-2Q_aQ_b\left(\frac1{Q^2}+\frac1{4\eta^2}\right)\right].\end{aligned}\tag{8}$$

## 5. The trace and the force

The trace is the derivative with respect to a dilation $\epsilon_{ab}=s\,\delta_{ab}$, which I write $\partial_s$. In (7) the first term has trace $-3E'$. Because $\sum_aQ_aQ_a=Q^2$, the second has trace $+2E'$.

For the third I use the definition of $v_M$. If $\mathbf r$ and the lattice are both stretched by $1+s$, then $1/r$ and $\Phi$ are both divided by $1+s$, and so is $v_M$. Thus $\partial_sv_M=-v_M$, and the third term has trace $N_bv_M=-E_0$. Adding the three gives

$$\boxed{\;\Omega\operatorname{tr}\sigma^x=-E_x,\qquad P_x=\frac{E_x}{3\Omega}\;}\tag{9}$$

This is the virial relation for an energy proportional to $\Omega^{-1/3}$ at fixed cell shape. It holds for any shape, mesh and plane-wave list, and a negative $E_x$ gives a negative pressure.

The derivation used the absence of a length in the bare kernel. To see what a length changes, I take $\operatorname{erfc}(\mu r)/r$ at fixed $\mu$. Its transform $v(Q;\mu)=4\pi(1-e^{-Q^2/4\mu^2})/Q^2$ is finite at $Q=0$, so that term stays in the sum and $E_0$ is absent. From $v(Q/(1+s);\mu)=(1+s)^2v(Q;(1+s)\mu)$ and the factor $1/\Omega$ I obtain $E_x(s,\mu)=E_x(0,(1+s)\mu)/(1+s)$. For this screened kernel, therefore,

$$\Omega\operatorname{tr}\sigma^x=-E_x+\mu\frac{\partial E_x}{\partial\mu}.$$

For the force I move one atom at fixed cell. None of $\rho$, $\mathbf Q$, $\Omega$, $v_M$ or $S$ contains $\mathbf R_I$. Both terms of (3) vanish, and for either kernel

$$\boxed{\;\mathbf F^x_I=0\quad\text{(norm-conserving potentials)}\;}\tag{10}$$

Exchange still affects the total force: it helps to determine the stationary coefficients, with which the derivative of the pseudopotential energy is evaluated.

## 6. PAW augmentation

### The energy

Now (1) describes a smooth orbital $\tilde\psi$, and I call the convolution (4) $\tilde\rho$. Each atom carries a sphere with partial waves $\phi_i$, smooth partial waves $\tilde\phi_i$ that equal them outside the sphere, and projectors $p_i$ dual to the $\tilde\phi_i$. The full orbital is $\tilde\psi+\sum_i(\phi_i-\tilde\phi_i)\beta_i$, with $\beta_i=\langle p_i|\tilde\psi\rangle$. I assume that the spheres do not overlap, that the atomic functions move rigidly and are not strained, and that the partial waves are complete for the occupied orbitals inside each sphere.

A bar denotes the transform $\bar f(\mathbf Q)=\int f e^{-i\mathbf Q\cdot\mathbf r}d^3r$ of a function centred at the origin. With $\mathbf K=\mathbf k+\mathbf G$, the projections on atom $I$ are

$$\beta_{i,n\mathbf k}=\Omega^{-1/2}\sum_{\mathbf G}c_{n\mathbf k}(\mathbf G)\,\bar p_i^{\,*}(\mathbf K)\,e^{i\mathbf K\cdot\mathbf R_I}.\tag{11}$$

A pair density is $n=\tilde n+\sum_I(n_I-\tilde n_I)$, where $n_I$ and $\tilde n_I$ are its expansions in the two sets of partial waves, restricted to sphere $I$. I choose functions $g_{ij}$ inside the sphere with the same multipole moments as $\phi_i^*\phi_j-\tilde\phi_i^*\tilde\phi_j$. Weighted with the same projections, they form a compensation charge $\hat n_I$.

Put $n_s=\tilde n+\sum_I\hat n_I$ and $B_I=n_I-\tilde n_I-\hat n_I$, so that $n=n_s+\sum_IB_I$. Each $B_I$ has no multipole moments, so its potential vanishes outside its sphere and the terms between different spheres drop out. Inside the sphere, completeness gives $n_s=\tilde n_I+\hat n_I$. I use this in $2\operatorname{Re}(n_s|B_I)+(B_I|B_I)$ and complete the square:

$$(n|n)=(n_s|n_s)+\sum_I\left[(n_I|n_I)-(\tilde n_I+\hat n_I|\tilde n_I+\hat n_I)\right].$$

I make this split with the kernel $1/r$, evaluate the first term by the periodic prescription (5), and keep the result as the definition of $E_x$ for any finite set of partial waves. Then $E_x=E'+E_0+E^1$, where $E'$ contains the augmented amplitudes

$$\rho(\mathbf Q)=\tilde\rho(\mathbf Q)+\sum_{I,ij}\beta^*_{i,m\mathbf k'}\,\beta_{j,n\mathbf k}\;\bar g_{ij}(\mathbf Q)\,e^{-i\mathbf Q\cdot\mathbf R_I}.\tag{12}$$

In the sphere terms the sums over the two orbitals factorise. With $D_{ij}=N_k^{-1}\sum_{n\mathbf k}\beta^*_{i,n\mathbf k}\beta_{j,n\mathbf k}$, the one-centre energy is

$$E^1=-\sum_{I,\,iji'j'}J_{ij,i'j'}\,D_{i'i}D_{jj'},$$

$$J_{ij,i'j'}=(\phi_i^*\phi_j|\phi_{i'}^*\phi_{j'})-(\tilde\phi_i^*\tilde\phi_j+g_{ij}|\tilde\phi_{i'}^*\tilde\phi_{j'}+g_{i'j'}).$$

The integrals $J$ run over the sphere and depend neither on strain nor on position. The overlap matrix becomes

$$S^{\mathbf k}_{nm}=\sum_{\mathbf G}c^*_{n\mathbf k}c_{m\mathbf k}+\sum_{I,ij}\beta^*_{i,n\mathbf k}\,\Delta_{ij}\,\beta_{j,m\mathbf k},\qquad\Delta_{ij}=\bar g_{ij}(0).\tag{13}$$

### The derivatives

Two kinds of factor now bring $\lambda$ into $\rho$, $D$ and $S$: the projections and the compensation factors $\bar g_{ij}e^{-i\mathbf Q\cdot\mathbf R_I}$. A displacement changes their phases, so $\partial/\partial R_{Ia}$ inserts $iK_a$ under the sum (11) and multiplies the compensation factor by $-iQ_a$.

A strain leaves the phases unchanged, because positions and wave vectors transform inversely. It changes the normalisation and the arguments of the form factors:

$$\frac{\partial\beta_i}{\partial\epsilon_{ab}}=-\frac{\delta_{ab}}2\beta_i-\Omega^{-1/2}\sum_{\mathbf G}c\,K_b\frac{\partial\bar p_i^{\,*}}{\partial K_a}e^{i\mathbf K\cdot\mathbf R_I},\qquad\frac{\partial\bar g_{ij}}{\partial\epsilon_{ab}}=-Q_b\frac{\partial\bar g_{ij}}{\partial Q_a},\tag{14}$$

both symmetrised in $a$ and $b$. The product rule then gives $\partial_\lambda\rho$, $\partial_\lambda D$ and $\partial_\lambda S$. I collect their contributions to (3) in

$$A_\lambda=-\frac{8\pi}{N_k^2\Omega}{\sum}'\,\frac{\operatorname{Re}(\rho^*\partial_\lambda\rho)}{Q^2}-\sum J_{ij,i'j'}\,\partial_\lambda(D_{i'i}D_{jj'})-\sum\Lambda^{x,\mathbf k}_{mn}\,\partial_\lambda S^{\mathbf k}_{nm}.\tag{15}$$

The stress $\Omega\sigma^x_{ab}$ is the right side of (7), evaluated with (12), plus $A_{\epsilon_{ab}}$. The trace of (7) is still $-E'-E_0$, which now equals $-E_x+E^1$. A displacement leaves the kernel and the volume unchanged, so it contributes through (15) alone. Hence

$$\boxed{\;F^x_{Ia}=-A_{R_{Ia}},\qquad P_x=\frac{E_x}{3\Omega}-\frac{E^1+A_s}{3\Omega}\;}\tag{16}$$

Every term of (15) contains $g_{ij}$, $J$ or $\Delta_{ij}$. If $\phi_i=\tilde\phi_i$ and $g_{ij}=0$, all three vanish and (16) reduces to (9) and (10). The whole explicit exchange force is thus an augmentation term.

## 7. Illustration: a PAW model of MgO

### The model

I take a rock-salt cell with an assumed cube edge $\ell$ of 4.2 Å, so $\Omega=\ell^3/4$. I assume one doubly occupied orbital at $\mathbf k=0$, with $N_b=N_k=1$, made of nine plane waves:

$$\tilde\psi=C\,\Omega^{-1/2}\left(1+\cos\kappa x\,\cos\kappa y\,\cos\kappa z\right),\qquad\kappa=2\pi/\ell.$$

It peaks on the ideal O sites and vanishes on the Mg sites. I evaluate the share (3) at these prescribed coefficients, and all results are the model's.

Mg is norm-conserving in this model, so its exchange force is zero by (10). The O atom sits at $(0,0,u)$, with an assumed displacement $u$ of 0.1 Å. It has one s channel in a sphere of assumed radius $r_c$ = 0.8 Å. With $w=(1-r^2/r_c^2)^2$, I assume inside the sphere

$$\tilde\phi=1,\qquad\phi=1+t\,w,\qquad p=g=\frac{105\,w}{32\pi r_c^3},\qquad g_{11}=\Delta\,g,$$

with an assumed amplitude $t$ = 0.5. Here $\int g\,d^3r=1$, so $p$ is dual to $\tilde\phi$, and $\Delta=\int(\phi^2-1)\,d^3r$. With $\xi=Qr_c$ and spherical Bessel functions $j_l$, the radial transform gives

$$\bar g=\frac{105\,j_3(\xi)}{\xi^3},\qquad\bar g_1\equiv-Q\frac{d\bar g}{dQ}=\frac{105\,j_4(\xi)}{\xi^2}.$$

By Gauss's law a spherical charge has $(n|n)=\int_0^\infty M^2r^{-2}dr$, with $M(r)$ the enclosed charge. This gives both $J$ and $U=(g|g)$.

Squaring $\tilde\psi$ gives $\tilde\rho/C^2=9/8$ at $\mathbf G=0$. On the shells $\kappa(111)$, $\kappa(200)$, $\kappa(220)$ and $\kappa(222)$, which have 8, 6, 12 and 8 members, it gives $1/4$, $1/16$, $1/32$ and $1/64$. From (11) and (13),

$$\beta=C\,\Omega^{-1/2}\left[1+\bar g(\sqrt3\kappa)\cos\kappa u\right],\qquad S=\tfrac98C^2+d,\qquad d=\Delta\beta^2.$$

Setting $S=1$ fixes $C^2$ = 0.821 and the augmentation charge $d$ = 0.0767. Inserting (12) into (5) gives

$$E'=-T-2dX-d^2W,\qquad E^1=-J\beta^4,$$

$$(T,\;X,\;W)=\frac{4\pi}{\Omega}\sum_{\mathbf G\ne0}\frac{\left(\tilde\rho^2,\;\tilde\rho\,\bar g\cos G_zu,\;\bar g^2\right)}{G^2}.$$

The sums $T$ and $X$ end after the four shells. The infinite sum $W$ is the average of $\Phi(\mathbf r-\mathbf r')$ over two distributions $g$. Poisson's equation shows that $\Phi-1/r+v_M-2\pi r^2/(3\Omega)$ is harmonic for $r<\ell/\sqrt2$, and it vanishes at the origin. Since $2r_c<\ell/\sqrt2$, the mean-value theorem makes its average zero. The mean square radius of $g$ is $r_c^2/3$, so the mean of $|\mathbf r-\mathbf r'|^2$ is $2r_c^2/3$ and

$$W=U-v_M+\frac{4\pi r_c^2}{9\Omega}.$$

For this lattice (6) gives $v_M\ell$ = 4.5849.

### Force on oxygen

The sum $E'+E^1$ is of degree two in $c^*$, so Euler's theorem turns (2) into $\Lambda^x=2(E'+E^1)$. I also have $\partial_u\beta=-C\Omega^{-1/2}\kappa\,\bar g(\sqrt3\kappa)\sin\kappa u$ and $\partial_uS=\partial_ud=2\Delta\beta\,\partial_u\beta$. Equation (16) then has four parts.

| Origin | Expression | $F^x_z$ (eV/Å) |
|---|---|---|
| Motion of the compensation charge | $2d\,\partial_uX$ | −0.0843 |
| Change of its weight | $2(X+dW)\,\partial_ud$ | −0.0991 |
| One-centre energy | $4J\beta^3\,\partial_u\beta$ | −0.00312 |
| Overlap constraint | $2(E'+E^1)\,\partial_ud$ | 0.0284 |
| Total | | −0.158 |

The total pulls the atom back towards the maximum of the orbital, and the constraint term opposes the other three.

### Pressure

The trace of (14) is $\partial_s\beta=-\tfrac32\beta+C\Omega^{-1/2}\bar g_1(\sqrt3\kappa)\cos\kappa u$, and $\partial_sd=2\Delta\beta\,\partial_s\beta$. Let $X_1$ be $X$ with $\bar g$ replaced by $\bar g_1$, and $W_1$ be $W$ with $\bar g^2$ replaced by $2\bar g\bar g_1$. Because $\bar g$ depends on $Qr_c$ and $U\propto1/r_c$, I find $W_1=-r_c\,\partial W/\partial r_c=U-8\pi r_c^2/(9\Omega)$. Equation (15) becomes

$$A_s=-2(X+dW)\,\partial_sd-2dX_1-d^2W_1-4J\beta^3\,\partial_s\beta-2(E'+E^1)\,\partial_sd.$$

The norm-conserving limit of the same model is $t=0$, where $\Delta=J=0$ and $C^2=8/9$.

| Quantity | Norm-conserving | PAW |
|---|---|---|
| $E'$ (eV) | -0.601 | -0.931 |
| $E_0$ (eV) | -15.719 | -15.719 |
| $E^1$ (eV) | 0 | -0.008 |
| $E_x$ (eV) | -16.320 | -16.658 |
| $E_x/(3\Omega)$ (GPa) | -47.06 | -48.03 |
| $P_x$ (GPa) | -47.06 | -49.76 |

In the norm-conserving column I take $P_x=-\sigma^x_{zz}$ from (7) and (8), as cubic symmetry allows. It equals $E_x/(3\Omega)$, and the exchange force is zero for every $u$. With augmentation, the model's exchange pressure lies 1.73 GPa below $E_x/(3\Omega)$, and its O atom feels a restoring exchange force of 0.158 eV/Å.